# Can four readings of a second-order decay give a rate without baseline or calibration?

**Question.** I follow the photoconductance of a doped lead halide perovskite film after a light pulse. Electrons and holes recombine in pairs, so I expect the rate law

$$\frac{dx}{dt}=k(a-x)(b-x),$$

where $x$ is the density of pairs already lost. My signal is linear in $x$, but I know neither its offset nor its gain, and I don't trust the initial carrier density either. Is there a combination of equally spaced readings from which all of these drop out? What does it tell me about the film?

---

**Answer.** Yes. Take four readings $y_1,y_2,y_3,y_4$ at a constant spacing $D$ and form

$$R=\frac{(y_1-y_3)(y_2-y_4)}{(y_2-y_3)(y_1-y_4)} .$$

Then

$$\boxed{R=\frac{(1+q)^2}{1+q+q^2},\qquad q=e^{-k|b-a|D}}$$

and $R=4/3$ when $a=b$. In your film $|b-a|$ is the sum of the equilibrium electron and hole densities, so $R$ gives the product of that sum and $k$.

## Premises

1. The rate law above holds with constant $k>0$, and $x$ starts below both $a$ and $b$.
2. The signal is $y=\alpha+\beta x$, with constants $\alpha$ and $\beta\neq0$.
3. The readings are taken at $t_j=t_1+(j-1)D$, with $j=1,\dots,4$ and $D>0$.

The rate law is unchanged when $a$ and $b$ are swapped, so I label them such that $a\le b$.

## Why the film obeys this rate law

Let $n_0$ and $p_0$ be the equilibrium densities of electrons and holes. The film is taken as spatially uniform and neutral, with band-to-band recombination as the sole loss. Light creates carriers in pairs and recombination removes them in pairs, so both densities exceed equilibrium by the same amount $\Delta$.

Recombination runs at the rate $knp$. Thermal generation is taken as constant, and it must balance recombination at equilibrium, so it equals $kn_0p_0$. After the pulse, therefore,

$$\frac{d\Delta}{dt}=-k\left[(n_0+\Delta)(p_0+\Delta)-n_0p_0\right]=-k\,\Delta(\Delta+N),\qquad N=n_0+p_0 .$$

Let $\Delta_0$ be the excess density just after the pulse, and set $x=\Delta_0-\Delta$. Then $dx/dt=-d\Delta/dt$, which is the rate law with

$$a=\Delta_0,\qquad b=\Delta_0+N,\qquad b-a=N .$$

With constant mobilities $\mu_n$ and $\mu_p$, the excess conductivity is $e(\mu_n+\mu_p)\Delta$. This is linear in $x$, so a signal proportional to it, plus a constant offset, meets premise 2.

## Step 1: a variable that decays exponentially

Take $a<b$ first. The constant $x=a$ solves the rate law, and solutions of this equation can't cross. A solution that starts below $a$ therefore stays below $a$, and the ratio

$$u=\frac{a-x}{b-x}$$

stays between 0 and 1. Its time derivative is

$$\frac{du}{dt}=\frac{-(b-x)+(a-x)}{(b-x)^2}\,\frac{dx}{dt}
=-\frac{b-a}{(b-x)^2}\,k(a-x)(b-x)=-k(b-a)\,u .$$

Hence $u(t)=u(0)\,e^{-k(b-a)t}$. Each interval $D$ multiplies $u$ by $q=e^{-k(b-a)D}$, and the four readings belong to

$$u_1,\quad u_2=qu_1,\quad u_3=q^2u_1,\quad u_4=q^3u_1 .$$

## Step 2: differences of readings

Solving $u(b-x)=a-x$ for $x$ gives

$$x=\frac{a-bu}{1-u}.$$

This is a Möbius function of $u$, that is, a ratio of two linear functions. For two readings $i$ and $j$,

$$x_i-x_j=\frac{(a-bu_i)(1-u_j)-(a-bu_j)(1-u_i)}{(1-u_i)(1-u_j)} .$$

In the numerator the terms $a$ and $bu_iu_j$ cancel. What remains is $a(u_i-u_j)-b(u_i-u_j)$, so

$$y_i-y_j=\beta(x_i-x_j)=-\beta(b-a)\,\frac{u_i-u_j}{(1-u_i)(1-u_j)} .$$

The offset $\alpha$ has gone.

## Step 3: the cross-ratio

Insert these differences into $R$. The factor $-\beta(b-a)$ appears twice above and twice below the fraction bar, so it cancels. Each index 1, 2, 3, 4 occurs once above and once below, so every factor $1-u_j$ cancels too. This leaves

$$R=\frac{(u_1-u_3)(u_2-u_4)}{(u_2-u_3)(u_1-u_4)}
=\frac{u_1(1-q^2)\;u_1q(1-q^2)}{u_1q(1-q)\;u_1(1-q^3)} .$$

Now $u_1$ and $q$ cancel. With $1-q^2=(1-q)(1+q)$ and $1-q^3=(1-q)(1+q+q^2)$,

$$R=\frac{(1-q)^2(1+q)^2}{(1-q)^2(1+q+q^2)}=\frac{(1+q)^2}{1+q+q^2}.$$

Since $0<q<1$, no denominator vanished on the way. Because $u_1$ has cancelled, neither the initial density nor the time of the first reading affects $R$. The final signal level isn't needed either.

## Step 4: the case $a=b$

Here $u=1$ at all times, so another variable is needed. Let $w=1/(a-x)$. Then

$$\frac{dw}{dt}=\frac{1}{(a-x)^2}\,\frac{dx}{dt}=k,$$

and $w$ grows by $kD$ between readings. From $x=a-1/w$,

$$y_i-y_j=\beta\left(\frac1{w_j}-\frac1{w_i}\right)=\beta\,\frac{w_i-w_j}{w_iw_j}.$$

The factors $\beta$ and $w_j$ cancel in $R$ as before, and

$$R=\frac{(-2kD)(-2kD)}{(-kD)(-3kD)}=\frac43 .$$

The general formula gives the same value at $q=1$, so it covers both cases.

## Step 5: from $R$ back to the rate

Write $\theta=k|b-a|D$, so that $q=e^{-\theta}$. Since $(1+q)^2=(1+q+q^2)+q$,

$$R=1+\frac{q}{1+q+q^2}=1+\frac{1}{1+q+q^{-1}}=1+\frac{1}{1+2\cosh\theta}.$$

For $\theta\ge0$ the hyperbolic cosine increases with $\theta$. So $R$ falls steadily from $4/3$ towards 1, and each value in $1<R\le4/3$ belongs to one $\theta$:

$$\cosh\theta=\frac{2-R}{2(R-1)} .$$

For your film $\theta=kND$. The four readings thus determine $kN$, and a separately known $k$ then gives $N$.

## Numerical illustration

Consider a model doped perovskite film with assumed values $k=$ 10⁻¹⁰ cm³/s and $N=$ 5 × 10¹⁶ cm⁻³, read at a spacing $D=$ 200 ns. The signal is $y=y_d+A\,\Delta/\Delta_0$, with offset $y_d$ and initial amplitude $A$. Two runs on the same film differ in all the quantities that should drop out; their settings are assumed as well.

| | Run A | Run B |
|---|---|---|
| $\Delta_0$ (cm⁻³) | 2 × 10¹⁷ | 4 × 10¹⁶ |
| $y_d$ (mV) | 12 | −5 |
| $A$ (mV) | 80 | 30 |
| $t_1$ (ns) | 50 | 120 |

For each reading, Step 1 gives $u=\dfrac{\Delta_0}{\Delta_0+N}\,e^{-kNt}$, and then $\Delta=\dfrac{Nu}{1-u}$. The resulting signals are:

| Reading | Run A (mV) | Run B (mV) |
|---|---|---|
| $y_1$ | 45.0561 | 7.0977 |
| $y_2$ | 17.9472 | -1.3034 |
| $y_3$ | 13.8417 | -3.7198 |
| $y_4$ | 12.6402 | -4.5390 |

The cross-ratio is $R=$ 1.2447 for run A and $R=$ 1.2447 for run B. The formula, with $q=$ 0.3679, gives 1.2447.

Going backwards from the readings of run A, Step 5 yields $\theta=$ 1.000. Hence $kN=\theta/D=$ 5.00 × 10⁶ s⁻¹, and dividing by $k$ returns $N=$ 5.00 × 10¹⁶ cm⁻³, the value put into the model.